# Projected width of a sharp interface tilted in a foil: test program

```python
# Result under test: a sharp flat interface at angle theta to the beam, in a
# foil of thickness t whose normal is along the beam, has projected width
# w = t*tan(theta). For t = 50 nm and theta = 1 degree, w = 0.87 nm.
# Lengths are in nm, energies in eV, angles in rad unless labelled otherwise.
# alpha: probe semi-angle; cell: pseudo-cubic LaMnO3 cell edge;
# loss: energy loss at the Mn L edge; pv: electron momentum times speed.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import j0, jn_zeros, k1

t = 50.0
theta = np.radians(1.0)
alpha = 0.010
cell = 0.39
loss = 640.0
voltage = 200e3

# ---------- Projected width by tracing rays through a tilted foil ----------
beam = np.array([0.0, 0.0, 1.0])


def traced_width(interface_normal, foil_normal, thickness):
    """Distance between the projected traces on the two foil surfaces."""
    trace = np.cross(interface_normal, foil_normal)
    across = np.cross(beam, trace)
    across /= np.linalg.norm(across)

    def side(x, face):
        start = x * across
        path = (face * thickness / 2 - foil_normal @ start) / (foil_normal @ beam)
        return interface_normal @ (start + path * beam)

    edges = [brentq(side, -20, 20, args=(face,), xtol=1e-13) for face in (-1, 1)]
    return abs(edges[1] - edges[0])


def inclined_normal(angle):
    return np.array([np.cos(angle), 0.0, -np.sin(angle)])


w = t * np.tan(theta)
w_foil_tilt = t * np.sin(theta)
tilted_foil = np.array([np.sin(theta), 0.0, np.cos(theta)])
wrong_axis_foil = np.array([0.0, np.sin(theta), np.cos(theta)])
w_traced = traced_width(inclined_normal(theta), beam, t)
w_foil_traced = traced_width(inclined_normal(theta), tilted_foil, t)
w_wrong_axis = traced_width(np.array([1.0, 0.0, 0.0]), wrong_axis_foil, t)
assert abs(w_traced - w) < 1e-9
assert abs(w_foil_traced - w_foil_tilt) < 1e-9
assert w_wrong_axis < 1e-9
assert round(w_traced, 2) == 0.87

# ---------- Composition ramp by counting path elements on one side ----------
depth = ((np.arange(2000) + 0.5) / 2000 - 0.5) * t
x = np.linspace(-0.7, 0.7, 1401)
normal = inclined_normal(theta)
counted = np.mean(x[:, None] * normal[0] + depth[None, :] * normal[2] > 0, axis=1)
ramp = np.clip(0.5 + x / w, 0, 1)
assert np.max(np.abs(counted - ramp)) < 1e-3  # depth grid has 2000 cells
x10, x90 = np.interp([0.1, 0.9], counted, x)
rise = 0.8 * w
assert abs((x90 - x10) - rise) < 2e-3  # limited by the x and depth grids

# ---------- Sensitivity to tilt and thickness, and the one-cell tilt ----------
dtheta = np.radians(0.1)
dt = 0.1 * t
error_tilt = t / np.cos(theta) ** 2 * dtheta
error_thickness = np.tan(theta) * dt
change_tilt = traced_width(inclined_normal(theta + dtheta), beam, t) - w_traced
change_thickness = traced_width(inclined_normal(theta), beam, t + dt) - w_traced
assert abs(change_tilt / error_tilt - 1) < 1e-3  # second order in dtheta
assert abs(change_thickness / error_thickness - 1) < 1e-8
theta_cell = np.arctan(cell / t)
assert abs(traced_width(inclined_normal(theta_cell), beam, t) - cell) < 1e-9

# ---------- Convergent probe: count over depth and over the ray cone ----------
disc = (np.arange(60) + 0.5) / 60
azimuth = 2 * np.pi * (np.arange(48) + 0.5) / 48
slopes = (alpha * np.sqrt(disc)[:, None] * np.cos(azimuth)[None, :]).ravel()
z = ((np.arange(300) + 0.5) / 300 - 0.5) * t
crossings = np.sort((z[:, None] * (np.tan(theta) - slopes[None, :])).ravel())
x_half = np.linspace(0, 0.75, 3001)
profile = np.searchsorted(crossings, x_half) / crossings.size
variance = 4 * trapezoid(x_half * (1 - profile), x_half)
w_probe_counted = np.sqrt(12 * variance)
w_probe = t * np.sqrt(np.tan(theta) ** 2 + alpha ** 2 / 4)
assert abs(w_probe_counted / w_probe - 1) < 1e-3  # finite ray and depth grids

# ---------- Relativistic electron ----------
hbar_c = const.hbar * const.c / const.e * 1e9
rest = const.m_e * const.c ** 2 / const.e
gamma = 1 + voltage / rest
beta = np.sqrt(1 - 1 / gamma ** 2)
k = gamma * beta * rest / hbar_c
wavelength = 2 * np.pi / k
pv = gamma * beta ** 2 * rest

# ---------- Diffraction: first zero of the focused aperture amplitude ----------
airy = jn_zeros(1, 1)[0] * wavelength / (2 * np.pi * alpha)


def focus_amplitude(radius):
    return quad(lambda u: 2 * u * j0(k * alpha * radius * u), 0, 1)[0]


airy_numeric = brentq(focus_amplitude, 0.5 * airy, 1.3 * airy)
assert abs(airy_numeric / airy - 1) < 1e-7
assert all(focus_amplitude(f * airy) > 0 for f in np.linspace(0, 0.99, 30))

# ---------- Inelastic range: Fourier transform of the passing field ----------
# Time is measured as c*time in nm, so the speed is beta.
inelastic_range = gamma * beta * hbar_c / loss
frequency = loss / hbar_c


def transverse_field(time):
    b = inelastic_range
    return gamma * b / (b ** 2 + (gamma * beta * time) ** 2) ** 1.5


at_loss = quad(transverse_field, 0, np.inf, weight='cos', wvar=frequency)[0]
static = quad(transverse_field, 0, np.inf)[0]
impulse_ratio = at_loss / static
assert abs(impulse_ratio - k1(1.0)) < 1e-5

# ---------- Elastic wandering in LaMnO3, screened Born estimate ----------
charge2 = const.fine_structure * hbar_c
bohr = const.physical_constants['Bohr radius'][0] * 1e9
atoms = {'La': (57, 1), 'Mn': (25, 1), 'O': (8, 3)}
wander = {}
screen_angle = {}
for name, (Z, count) in atoms.items():
    screening = bohr / Z ** (1 / 3)
    angle0 = 1 / (k * screening)
    screen_angle[name] = angle0
    strength = Z * charge2 / pv
    density = count / cell ** 3

    # Scattering amplitude from the radial integral of the screened potential.
    for angle in (0.5 * w / t, w / t, 4 * w / t):
        q = k * angle
        radial = quad(lambda r: np.exp(-r / screening) * np.sin(q * r),
                      0, 40 * screening, limit=300)[0]
        amplitude = 2 * gamma * rest * Z * charge2 / hbar_c ** 2 / q * radial
        formula = 2 * strength / (angle ** 2 + angle0 ** 2)
        assert abs(amplitude / formula - 1) < 1e-6

    # Events that shift an electron by more than w at the exit face.
    length = w / angle0
    closed = (density * 4 * np.pi * strength ** 2 / angle0 ** 2
              * (t - length * np.arctan(t / length)))

    def beyond(distance):
        least = w / distance

        def integrand(v):
            angle = least / v
            section = (2 * strength / (angle ** 2 + angle0 ** 2)) ** 2
            return section * 2 * np.pi * angle * least / v ** 2
        return quad(integrand, 0, 1, epsabs=0, epsrel=1e-9)[0]

    direct = density * quad(beyond, 0, t, epsabs=0, epsrel=1e-8)[0]
    assert abs(direct / closed - 1) < 1e-6
    wander[name] = closed
wander_total = sum(wander.values())
born_parameter = 57 * const.fine_structure / beta

# ---------- Collected electrons with one kink in their path ----------
aperture_shift = alpha * t
kink = np.linspace(0, t, 51)[:, None, None]
before = np.linspace(-alpha, alpha, 21)[None, :, None]
after = np.linspace(-alpha, alpha, 21)[None, None, :]
largest_shift = np.max(np.abs(before * kink + after * (t - kink)))
assert abs(largest_shift - aperture_shift) < 1e-12

# ---------- Numbers for the text ----------
print(f"Foil thickness: {t:.1f} nm")
print(f"Interface tilt: {np.degrees(theta):.2f} degree = {theta*1e3:.3f} mrad")
print(f"tan(tilt): {np.tan(theta):.6f}; sin(tilt): {np.sin(theta):.6f}")
print(f"Trace position on each surface: +/- {w/2:.4f} nm")
print(f"Projected width, t tan(tilt): {w:.4f} nm")
print(f"Projected width, rounded: {w:.2f} nm")
print(f"Projected width by ray tracing: {w_traced:.4f} nm")
print(f"Whole foil tilted, t sin(tilt): {w_foil_tilt:.4f} nm")
print(f"Whole foil tilted, ray tracing: {w_foil_traced:.4f} nm")
print(f"Foil tilted about interface normal: {w_wrong_axis:.4f} nm")
print(f"10-90 % distance, 0.8 w: {rise:.4f} nm")
print(f"10-90 % distance by path counting: {x90-x10:.4f} nm")
print(f"Width change for 0.1 degree more tilt: {error_tilt:.4f} nm")
print(f"Width change for 10 % more thickness: {error_thickness:.4f} nm")
print(f"LaMnO3 cell edge (rough input): {cell:.2f} nm")
print(f"Projected width in cells: {w/cell:.2f}")
print(f"Tilt giving one cell of width: {np.degrees(theta_cell):.3f} degree")
print(f"Accelerating voltage: {voltage/1e3:.0f} kV")
print(f"Probe and collection semi-angle (input): {alpha*1e3:.1f} mrad")
print(f"Energy loss, Mn L edge (rough input): {loss:.0f} eV")
print(f"Lorentz factor: {gamma:.4f}; speed / c: {beta:.4f}")
print(f"Electron wavelength: {wavelength*1e3:.3f} pm")
print(f"Momentum times speed: {pv/1e3:.1f} keV")
print(f"Equal-variance width, convergent rays without diffraction: {w_probe:.4f} nm")
print(f"Same width by path counting: {w_probe_counted:.4f} nm")
print(f"Increase of equal-variance width due to ray convergence: {100*(w_probe/w-1):.1f} %")
print(f"Diffraction, first dark ring radius: {airy:.3f} nm")
print(f"Inelastic interaction range: {inelastic_range:.3f} nm")
print(f"Transverse field amplitude at that range and loss / static value: {impulse_ratio:.3f}")
for name in atoms:
    print(f"{name}: screening angle {screen_angle[name]*1e3:.1f} mrad, "
          f"wandering events {wander[name]:.4f} per electron")
print(f"All atoms: wandering events {wander_total:.2f} per electron")
print(f"Born parameter Z alpha_fs c/v for La: {born_parameter:.2f}")
print(f"Largest sideways distance from entry point, collected, one scattering: {aperture_shift:.2f} nm")
print("success")
```

It prints:

```
Foil thickness: 50.0 nm
Interface tilt: 1.00 degree = 17.453 mrad
tan(tilt): 0.017455; sin(tilt): 0.017452
Trace position on each surface: +/- 0.4364 nm
Projected width, t tan(tilt): 0.8728 nm
Projected width, rounded: 0.87 nm
Projected width by ray tracing: 0.8728 nm
Whole foil tilted, t sin(tilt): 0.8726 nm
Whole foil tilted, ray tracing: 0.8726 nm
Foil tilted about interface normal: 0.0000 nm
10-90 % distance, 0.8 w: 0.6982 nm
10-90 % distance by path counting: 0.6980 nm
Width change for 0.1 degree more tilt: 0.0873 nm
Width change for 10 % more thickness: 0.0873 nm
LaMnO3 cell edge (rough input): 0.39 nm
Projected width in cells: 2.24
Tilt giving one cell of width: 0.447 degree
Accelerating voltage: 200 kV
Probe and collection semi-angle (input): 10.0 mrad
Energy loss, Mn L edge (rough input): 640 eV
Lorentz factor: 1.3914; speed / c: 0.6953
Electron wavelength: 2.508 pm
Momentum times speed: 343.7 keV
Equal-variance width, convergent rays without diffraction: 0.9079 nm
Same width by path counting: 0.9078 nm
Increase of equal-variance width due to ray convergence: 4.0 %
Diffraction, first dark ring radius: 0.153 nm
Inelastic interaction range: 0.298 nm
Transverse field amplitude at that range and loss / static value: 0.602
La: screening angle 29.0 mrad, wandering events 0.2731 per electron
Mn: screening angle 22.1 mrad, wandering events 0.0685 per electron
O: screening angle 15.1 mrad, wandering events 0.0275 per electron
All atoms: wandering events 0.37 per electron
Born parameter Z alpha_fs c/v for La: 0.60
Largest sideways distance from entry point, collected, one scattering: 0.50 nm
success
```
